# Counting Dangling-Bond Levels from the Inertia of Two LDL Factorisations: test program

```python
"""
Result under test: for a sparse symmetric Hamiltonian H, the number of levels
in a window (E1, E2) is N(E2) - N(E1), where N(s) is the number of negative
pivots in D of the factorisation P (H - s I) P^T = L D L^T.
No eigenvectors are needed. Dense eigenvalues serve here to check the counts
and to give level positions and shifts.

Model: silicon cluster, orbitals s, px, py, pz, s* on each atom, nearest-
neighbour hopping (Vogl's sp3s* parameters). An outward hybrid h is saturated
by adding SATURATION * h h^T; a dangling bond is a hybrid without that term.
Energies in eV, lengths in nm.
"""
from itertools import product
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy import constants

LATTICE = 0.5431
QUARTER = LATTICE / 4
BOND = np.sqrt(3) * QUARTER
E_S, E_P, E_STAR = -4.2000, 1.7150, 6.6850
V_SS = -8.3000 / 4
V_SP = 5.7292 * np.sqrt(3) / 4
V_STARP = 5.3749 * np.sqrt(3) / 4
V_PPS = (1.7150 + 2 * 4.5750) / 4
V_PPP = (1.7150 - 4.5750) / 4
SATURATION = 30.0
PROBE = 1e-4          # half-distance of the two shifts that certify an edge
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
ONSITE = np.diag([E_S, E_P, E_P, E_P, E_STAR])


def hopping(vector):
    """5x5 hopping block from an atom to its neighbour at 'vector' (nm)."""
    length = np.linalg.norm(vector)
    d = vector / length
    block = np.zeros((5, 5))
    block[0, 0] = V_SS
    block[0, 1:4] = V_SP * d
    block[1:4, 0] = -V_SP * d
    block[4, 1:4] = V_STARP * d
    block[1:4, 4] = -V_STARP * d
    block[1:4, 1:4] = V_PPP * np.eye(3) + (V_PPS - V_PPP) * np.outer(d, d)
    return block * (BOND / length) ** 2


def hybrid(direction):
    d = np.asarray(direction) / np.linalg.norm(direction)
    return np.concatenate(([0.5], np.sqrt(3) / 2 * d, [0.0]))


def neighbour_vectors(site):
    return TETRA if site[0] % 2 == 0 else -TETRA


def make_cluster(radius):
    """Return sites (units of a/4), bonds (i, j, v), outward hybrids (i, v)."""
    m = int(radius / QUARTER) + 1
    sites = set()
    for x, y, z in product(range(-m, m + 1), repeat=3):
        even = x % 2 == y % 2 == z % 2 == 0 and (x + y + z) % 4 == 0
        odd = x % 2 == y % 2 == z % 2 == 1 and (x + y + z) % 4 == 3
        if (even or odd) and (x*x + y*y + z*z) * QUARTER**2 <= radius**2:
            sites.add((x, y, z))
    while True:
        weak = [s for s in sites if sum(
            tuple(int(c) for c in np.add(s, v)) in sites
            for v in neighbour_vectors(s)) < 2]
        if not weak:
            break
        sites -= set(weak)
    sites = sorted(sites)
    index = {s: i for i, s in enumerate(sites)}
    bonds, outward = [], []
    for s, i in index.items():
        for v in neighbour_vectors(s):
            j = index.get(tuple(int(c) for c in np.add(s, v)))
            if j is None:
                outward.append((i, v))
            elif i < j:
                bonds.append((i, j, v))
    return np.array(sites), bonds, outward


def hamiltonian(cluster, opened=(), saturation=SATURATION, moved=None):
    """'opened': positions in the outward list; 'moved': {atom: shift in nm}."""
    sites, bonds, outward = cluster
    moved = moved or {}
    zero = np.zeros(3)
    diagonal = [ONSITE.copy() for _ in sites]
    for number, (i, v) in enumerate(outward):
        if number not in opened:
            h = hybrid(v)
            diagonal[i] += saturation * np.outer(h, h)
    rows, cols, vals = [], [], []
    local_r, local_c = np.indices((5, 5))

    def put(i, j, block):
        rows.append((5 * i + local_r).ravel())
        cols.append((5 * j + local_c).ravel())
        vals.append(block.ravel())

    for i, block in enumerate(diagonal):
        put(i, i, block)
    for i, j, v in bonds:
        block = hopping(v * QUARTER + moved.get(j, zero) - moved.get(i, zero))
        put(i, j, block)
        put(j, i, block.T)
    n = 5 * len(sites)
    matrix = sp.coo_matrix((np.concatenate(vals),
                            (np.concatenate(rows), np.concatenate(cols))),
                           shape=(n, n)).tocsc()
    matrix.eliminate_zeros()
    return matrix


def inertia(H, shift):
    """Negative pivots of H - shift, backward-error bound, and the factors."""
    n = H.shape[0]
    A = (H - shift * sp.identity(n, format="csc")).tocsc()
    lu = splu(A, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    assert np.array_equal(lu.perm_r, lu.perm_c), "pivoting left the diagonal"
    L, U = lu.L, lu.U
    D = U.diagonal()
    mismatch = U - sp.diags(D) @ L.T
    unit = np.finfo(float).eps / 2
    gamma = (n + 3) * unit / (1 - (n + 3) * unit)
    one = np.ones(n)
    bound = np.max(gamma * (abs(L) @ (abs(U) @ one))
                   + abs(L) @ (abs(mismatch) @ one))
    return int(np.sum(D < 0)), bound, L, D, lu.perm_c


def certified_count(H, edge):
    low, bound_low = inertia(H, edge - PROBE)[:2]
    high, bound_high = inertia(H, edge + PROBE)[:2]
    worst = max(bound_low, bound_high)
    assert worst < PROBE and low == high, "edge not certified"
    return low, worst


def locate_level(H, number, low, high, width=1e-5):
    """Bisection for the level with the given number, counted from 1."""
    while high - low > width:
        middle = (low + high) / 2
        if inertia(H, middle)[0] >= number:
            high = middle
        else:
            low = middle
    return (low + high) / 2


# Bulk band edges from the same hopping blocks.
rng = np.random.default_rng(3)
line = np.zeros((401, 3))
line[:, 0] = np.linspace(0, 1, 401)
k_points = np.vstack((line, rng.uniform(-1, 1, (2000, 3)))) * 2*np.pi/LATTICE
coupling = sum(np.exp(1j * k_points @ (v * QUARTER))[:, None, None]
               * hopping(v * QUARTER) for v in TETRA)
bulk = np.zeros((len(k_points), 10, 10), complex)
bulk[:, :5, :5] = bulk[:, 5:, 5:] = ONSITE
bulk[:, :5, 5:] = coupling
bulk[:, 5:, :5] = coupling.conj().transpose(0, 2, 1)
bands = np.linalg.eigvalsh(bulk)
E_v, E_c = bands[:, 3].max(), bands[:, 4].min()
assert abs(E_v) < 1e-9 and 1.0 < E_c - E_v < 1.3

# Main cluster and choice of open bonds.
RADIUS = 1.2
cluster = make_cluster(RADIUS)
sites, bonds, outward = cluster
B = len(bonds)
missing = np.bincount([i for i, _ in outward], minlength=len(sites))
threefold = [q for q, (i, _) in enumerate(outward) if missing[i] == 1]
position = np.array([sites[i] for i, _ in outward]) * QUARTER
four = [threefold[0]]
while len(four) < 4:
    distance = [min(np.linalg.norm(position[q] - position[p]) for p in four)
                for q in threefold]
    four.append(threefold[int(np.argmax(distance))])
closest = min(np.linalg.norm(position[p] - position[q])
              for p in four for q in four if p != q)
twofold_atom = int(np.flatnonzero(missing == 2)[0])
both = [q for q, (i, _) in enumerate(outward) if i == twofold_atom]

cases = {"saturated": [], "one threefold": four[:1],
         "four threefold": four, "one twofold": both}
matrices = {name: hamiltonian(cluster, opened)
            for name, opened in cases.items()}
counts, worst_bound = {}, 0.0
for name, H in matrices.items():
    below_v, bound_v = certified_count(H, E_v)
    below_c, bound_c = certified_count(H, E_c)
    counts[name] = (below_v, below_c)
    worst_bound = max(worst_bound, bound_v, bound_c)

# Dense diagonalisation as the independent road.
dense = {name: np.linalg.eigvalsh(matrices[name].toarray())
         for name in ("saturated", "four threefold", "one twofold")}
for name, levels in dense.items():
    assert counts[name] == (np.sum(levels < E_v), np.sum(levels < E_c))
assert counts["saturated"] == (B, B)      # one level per Si-Si bond
H_sat, H_four = matrices["saturated"], matrices["four threefold"]
test_shifts = [-9.87, -5.43, -2.13, 0.613, 3.37, 8.19, 21.7]
for shift in test_shifts:
    assert inertia(H_four, shift)[0] == np.sum(dense["four threefold"] < shift)

# Small Schur complement that decides how many levels pass below a shift.
for name in ("four threefold", "one twofold"):
    W = np.zeros((5 * len(sites), len(cases[name])))
    for column, q in enumerate(cases[name]):
        atom, v = outward[q]
        W[5 * atom:5 * atom + 5, column] = hybrid(v)
    for shift in test_shifts + [E_v, E_c]:
        A = (H_sat - shift * sp.identity(H_sat.shape[0])).tocsc()
        small = np.eye(W.shape[1]) / SATURATION - W.T @ splu(A).solve(W)
        gained = np.sum(np.linalg.eigvalsh((small + small.T) / 2) < 0)
        actual = np.sum(dense[name] < shift) - np.sum(dense["saturated"] < shift)
        assert gained == actual and 0 <= actual <= W.shape[1]

# Small cluster: true residual against its bound, and bisection.
small_radius = 0.9
small_cluster = make_cluster(small_radius)
small_missing = np.bincount([i for i, _ in small_cluster[2]],
                            minlength=len(small_cluster[0]))
small_open = next(q for q, (i, _) in enumerate(small_cluster[2])
                  if small_missing[i] == 1)
small_B = len(small_cluster[1])
H_small = hamiltonian(small_cluster, [small_open])
_, small_bound, L, D, perm = inertia(H_small, E_c)
order = np.argsort(perm)
shifted = H_small.toarray() - E_c * np.eye(H_small.shape[0])
L = L.toarray()
residual = np.linalg.norm((L * D) @ L.T - shifted[np.ix_(order, order)], 2)
assert residual <= small_bound


def small_level(**changes):
    H = hamiltonian(small_cluster, [small_open], **changes)
    return np.linalg.eigvalsh(H.toarray())[small_B]


level_small = small_level()
level_bisected = locate_level(H_small, small_B + 1, -1.0, 3.0)
assert abs(level_bisected - level_small) < 2e-5

# Almost zero pivot: two hybrids forming one bond, shift at the hybrid energy.
hybrid_energy = hybrid(TETRA[0]) @ ONSITE @ hybrid(TETRA[0])
V_bond = hybrid(TETRA[0]) @ hopping(TETRA[0] * QUARTER) @ hybrid(-TETRA[0])
pair = sp.csc_matrix(np.array([[0.0, V_bond], [V_bond, 0.0]]))
bad_bound = inertia(pair, -1e-13)[1]
good_count, good_bound = inertia(pair, -0.1)[:2]
assert bad_bound > PROBE and good_bound < 1e-10 and good_count == 1

# Size of neglected effects.
level_one = locate_level(matrices["one threefold"], B + 1, -1.0, 3.0)
four_levels = dense["four threefold"][B:B + 4]
two_levels = dense["one twofold"][B - 1:B + 2]
margin = min((four_levels - E_v).min(), (E_c - four_levels).min())
open_atom, open_vector = small_cluster[2][small_open]
outward_unit = open_vector / np.linalg.norm(open_vector)
STEP = 0.01
shift_out = small_level(moved={open_atom: STEP * outward_unit}) - level_small
shift_in = small_level(moved={open_atom: -STEP * outward_unit}) - level_small
shift_soft = small_level(saturation=15.0) - level_small
shift_hard = small_level(saturation=60.0) - level_small
REPULSION, NARROWING, SPIN_ORBIT = 0.5, 0.05, 0.04   # rough typical values
transitions = np.concatenate((four_levels - REPULSION / 2,
                              four_levels + REPULSION / 2))
inside = int(np.sum((transitions > E_v) & (transitions < E_c)))
warm = certified_count(H_four, E_c - NARROWING)[0] - counts["four threefold"][0]
thermal = constants.k * 300 / constants.e
main_count = counts["four threefold"][1] - counts["four threefold"][0]
area_cm2 = 4 * np.pi * RADIUS**2 * 1e-14
n = H_four.shape[0]
L_nonzeros = inertia(H_four, E_c)[2].nnz

print(f"bulk window: {E_v:.4f} to {E_c:.4f} eV")
print(f"hybrid energy {hybrid_energy:.4f} eV, bond coupling {V_bond:.4f} eV")
print(f"saturation shift: {SATURATION:.1f} eV")
print(f"cluster radius {RADIUS:.2f} nm, atoms {len(sites)}, orbitals {n}")
print(f"Si-Si bonds B: {B}; outward hybrids: {len(outward)}")
print(f"nonzeros: H {H_four.nnz}, L {L_nonzeros}, full triangle {n*(n+1)//2}")
for name, (below_v, below_c) in counts.items():
    print(f"{name}: open hybrids {len(cases[name])}, N(Ev) {below_v}, "
          f"N(Ec) {below_c}, in window {below_c - below_v}")
print(f"certifying half-distance: {PROBE:.1e} eV")
print(f"largest error bound at the edges: {worst_bound:.2e} eV")
print(f"small cluster: radius {small_radius:.2f} nm, "
      f"atoms {len(small_cluster[0])}")
print(f"small cluster residual {residual:.2e} eV, bound {small_bound:.2e} eV")
print(f"almost zero pivot 1e-13 eV: bound {bad_bound:.2e} eV")
print(f"same pair, shift moved by 0.1 eV: bound {good_bound:.2e} eV")
print(f"saturated cluster edges: {dense['saturated'][B-1]:.4f} and "
      f"{dense['saturated'][B]:.4f} eV")
print(f"one threefold bond, level by bisection: {level_one:.4f} eV")
print("four threefold bonds, levels B+1 to B+4 (eV):",
      " ".join(f"{x:.4f}" for x in four_levels))
print(f"closest pair of the four: {closest:.3f} nm")
print("one twofold atom, levels B to B+2 (eV):",
      " ".join(f"{x:.4f}" for x in two_levels))
print(f"areal density of counted levels: {main_count / area_cm2:.2e} cm^-2")
print(f"smallest signed distance of the four to an edge: {margin:.4f} eV")
print(f"small cluster level: {level_small:.4f} eV, "
      f"by bisection {level_bisected:.4f} eV")
print(f"one site in each cluster, level in small minus main: {level_small - level_one:+.4f} eV")
print(f"open atom {STEP:.2f} nm outward: level shift {shift_out:+.4f} eV")
print(f"open atom {STEP:.2f} nm inward: level shift {shift_in:+.4f} eV")
print(f"saturation 15 eV: level shift {shift_soft:+.4f} eV")
print(f"saturation 60 eV: level shift {shift_hard:+.4f} eV")
print(f"rough same-bond repulsion {REPULSION:.1f} eV, none between defects: transition levels inside window "
      f"{inside} of {len(transitions)}")
print(f"rough gap narrowing {NARROWING:.2f} eV: count of the four {warm}")
print(f"rough spin-orbit splitting {SPIN_ORBIT:.2f} eV: "
      f"valence edge rises {SPIN_ORBIT / 3:.3f} eV")
print(f"kT at 300 K: {thermal:.4f} eV")
print("all tests passed")
```

It prints:

```
bulk window: -0.0000 to 1.1713 eV
hybrid energy 0.2362 eV, bond coupling -4.7044 eV
saturation shift: 30.0 eV
cluster radius 1.20 nm, atoms 353, orbitals 1765
Si-Si bonds B: 608; outward hybrids: 196
nonzeros: H 29741, L 191143, full triangle 1558495
saturated: open hybrids 0, N(Ev) 608, N(Ec) 608, in window 0
one threefold: open hybrids 1, N(Ev) 608, N(Ec) 609, in window 1
four threefold: open hybrids 4, N(Ev) 608, N(Ec) 612, in window 4
one twofold: open hybrids 2, N(Ev) 609, N(Ec) 609, in window 0
certifying half-distance: 1.0e-04 eV
largest error bound at the edges: 9.67e-05 eV
small cluster: radius 0.90 nm, atoms 147
small cluster residual 6.55e-07 eV, bound 2.77e-06 eV
almost zero pivot 1e-13 eV: bound 2.46e-01 eV
same pair, shift moved by 0.1 eV: bound 2.90e-13 eV
saturated cluster edges: -0.6312 and 1.3608 eV
one threefold bond, level by bisection: 0.5517 eV
four threefold bonds, levels B+1 to B+4 (eV): 0.4955 0.5041 0.5526 0.6069
closest pair of the four: 1.404 nm
one twofold atom, levels B to B+2 (eV): -0.6312 -0.1312 1.3606
areal density of counted levels: 2.21e+13 cm^-2
smallest signed distance of the four to an edge: 0.4955 eV
small cluster level: 0.5803 eV, by bisection 0.5803 eV
one site in each cluster, level in small minus main: +0.0287 eV
open atom 0.01 nm outward: level shift -0.1482 eV
open atom 0.01 nm inward: level shift +0.1599 eV
saturation 15 eV: level shift -0.0085 eV
saturation 60 eV: level shift +0.0042 eV
rough same-bond repulsion 0.5 eV, none between defects: transition levels inside window 8 of 8
rough gap narrowing 0.05 eV: count of the four 4
rough spin-orbit splitting 0.04 eV: valence edge rises 0.013 eV
kT at 300 K: 0.0259 eV
all tests passed
```
